# The generalized Hellmann-Feynman force in the PAW method

In the projector augmented-wave (PAW) method, the orbitals that are varied are smooth functions $\tilde\psi_n$. Their overlap operator contains projectors attached to the atoms, so moving an atom changes both the energy and the condition of orthonormality. This problem asks for the force on the atom.

Atomic units are used in the algebra. Let $R$ be one Cartesian coordinate of one nucleus. The full orbitals are $\psi_n=T\tilde\psi_n$, with

$$T=1+\sum_i\big(|\phi_i\rangle-|\tilde\phi_i\rangle\big)\langle p_i| .$$

Here $\phi_i$ are partial waves of the atoms, $\tilde\phi_i$ their smooth counterparts, and $p_i$ projectors with $\langle p_i|\tilde\phi_j\rangle=\delta_{ij}$ on each atom. All three move rigidly with their atom, so $T$ depends on $R$. The energy is

$$E=\sum_n f_n\langle\tilde\psi_n|T^\dagger(k+v_{\rm ext})T|\tilde\psi_n\rangle+E_{\rm int}[n]+E_{\rm ion}(R),$$

$$n(\mathbf r)=\sum_n f_n|(T\tilde\psi_n)(\mathbf r)|^2 ,$$

where $k$ is the kinetic operator, $v_{\rm ext}$ the potential of the ions and $E_{\rm int}$ a functional of the density. Three assumptions hold until stated otherwise:

- The smooth orbitals are expanded in a basis that does not depend on $R$, such as plane waves in a fixed cell.
- The occupations $f_n>0$ are fixed, and sums run over occupied orbitals.
- The minimum of $E$ is isolated, apart from rotations that leave $E$ unchanged, and the orbitals can be chosen to vary smoothly with $R$.

## (a) Stationarity

**Find the conditions for a minimum of $E$ under orthonormality of the full orbitals, and the Lagrange multipliers.**

Orthonormality of the $\psi_n$ reads

$$\langle\tilde\psi_n|S|\tilde\psi_m\rangle=\delta_{nm},\qquad S=T^\dagger T .$$

Vary the bra $\langle\tilde\psi_n|$ independently of the ket. With $v_{\rm int}=\delta E_{\rm int}/\delta n$, the interaction changes by

$$\int v_{\rm int}\,\delta n\,d\mathbf r=f_n\langle\delta\tilde\psi_n|T^\dagger v_{\rm int}T|\tilde\psi_n\rangle .$$

Adding the one-electron part gives

$$\frac{\partial E}{\partial\langle\tilde\psi_n|}=f_n\tilde H\tilde\psi_n,\qquad \tilde H=T^\dagger hT,\qquad h=k+v_{\rm ext}+v_{\rm int}.$$

Each constraint receives a multiplier:

$$L=E-\sum_{mn}\Lambda_{mn}\big(\langle\tilde\psi_n|S|\tilde\psi_m\rangle-\delta_{nm}\big).$$

Setting the variations with respect to $\langle\tilde\psi_n|$ and $|\tilde\psi_n\rangle$ to zero gives

$$f_n\tilde H|\tilde\psi_n\rangle=\sum_m S|\tilde\psi_m\rangle\Lambda_{mn},\qquad
f_n\langle\tilde\psi_n|\tilde H=\sum_m\Lambda_{nm}\langle\tilde\psi_m|S. \tag{1}$$

In a finite basis these equations hold after projection on the basis. Write $H_{mn}=\langle\tilde\psi_m|\tilde H|\tilde\psi_n\rangle$. Projecting the first equation on $\langle\tilde\psi_m|$ gives

$$\Lambda_{mn}=f_nH_{mn}. \tag{2}$$

The second, projected on $|\tilde\psi_m\rangle$, gives $\Lambda_{nm}=f_nH_{nm}$. Exchanging the labels turns this into $\Lambda_{mn}=f_mH_{mn}$. The two results agree only if

$$(f_n-f_m)H_{mn}=0. \tag{3}$$

At the minimum, $\tilde H$ therefore does not couple orbitals of different occupation. Within a group of equal occupation $H_{mn}$ may be any Hermitian matrix, and a unitary rotation diagonalizes it. The resulting canonical orbitals obey $\tilde H\tilde\psi_n=\varepsilon_nS\tilde\psi_n$, with $\Lambda_{mn}=f_n\varepsilon_n\delta_{mn}$.

## (b) The force for a general multiplier matrix

**Find $F=-dE_{\min}/dR$ without using the derivatives of the orbitals in the final result.**

Let a prime denote the total derivative along the path of minima, and $\partial_R$ the derivative at fixed smooth orbitals. The chain rule gives

$$E'_{\min}=\partial_RE+\sum_nf_n\big(\langle\tilde\psi_n'|\tilde H|\tilde\psi_n\rangle+\langle\tilde\psi_n|\tilde H|\tilde\psi_n'\rangle\big).$$

Because the basis is fixed, $\tilde\psi_n'$ lies in it and the projected equations (1) may be used. The first term in the bracket gives $\sum_{mn}\Lambda_{mn}\langle\tilde\psi_n'|S|\tilde\psi_m\rangle$. The second gives $\sum_{mn}\Lambda_{nm}\langle\tilde\psi_m|S|\tilde\psi_n'\rangle$, which becomes $\sum_{mn}\Lambda_{mn}\langle\tilde\psi_n|S|\tilde\psi_m'\rangle$ when the summation labels are exchanged. Hence

$$E'_{\min}=\partial_RE+\sum_{mn}\Lambda_{mn}\big(\langle\tilde\psi_n'|S|\tilde\psi_m\rangle+\langle\tilde\psi_n|S|\tilde\psi_m'\rangle\big).$$

The constraint holds at every $R$, so its derivative vanishes:

$$\langle\tilde\psi_n'|S|\tilde\psi_m\rangle+\langle\tilde\psi_n|S|\tilde\psi_m'\rangle=-O_{nm},\qquad O_{nm}=\langle\tilde\psi_n|\partial_RS|\tilde\psi_m\rangle .$$

The unknown orbital derivatives drop out:

$$F=-\partial_RE+\sum_{mn}\Lambda_{mn}O_{nm}. \tag{4}$$

The orbitals must change when $S$ changes, simply to stay orthonormal, and the multipliers measure the energy cost of that change. The derivation uses only that $E$ and $S$ depend on $R$. It therefore also covers the on-site form $S=1+\sum_{ij}|p_i\rangle q_{ij}\langle p_j|$. With constant $q_{ij}$,

$$\partial_RS=\sum_{ij}q_{ij}\big(|\partial_Rp_i\rangle\langle p_j|+|p_i\rangle\langle\partial_Rp_j|\big).$$

If the basis itself moves with the atoms, $\tilde\psi_n'$ can leave the basis and (4) needs further terms.

## (c) The canonical form and the meaning of $\partial\tilde H/\partial R$

**Express $\partial_RE$ through $\tilde H$. Which derivative of $\tilde H$ is needed, and what would its total derivative give?**

At fixed smooth orbitals the density still changes, because $T$ changes. The interaction energy contributes

$$\int v_{\rm int}\,\partial_Rn\,d\mathbf r=\sum_nf_n\langle\tilde\psi_n|(\partial_RT^\dagger)v_{\rm int}T+T^\dagger v_{\rm int}\,\partial_RT|\tilde\psi_n\rangle .$$

This is the derivative of $T^\dagger v_{\rm int}T$ with the function $v_{\rm int}$ held fixed. Together with the one-electron part,

$$\partial_RE=\sum_nf_n\langle\tilde\psi_n|(\partial_R\tilde H)_v|\tilde\psi_n\rangle+\frac{dE_{\rm ion}}{dR},$$

where the subscript $v$ means fixed $v_{\rm int}$, while $v_{\rm ext}$ and $T$ follow the atom. Insertion in (4) gives

$$F=-\sum_nf_n\langle\tilde\psi_n|(\partial_R\tilde H)_v|\tilde\psi_n\rangle+\sum_{mn}f_nH_{mn}O_{nm}-\frac{dE_{\rm ion}}{dR}, \tag{5}$$

and for canonical orbitals

$$F=-\sum_nf_n\langle\tilde\psi_n|(\partial_R\tilde H)_v-\varepsilon_n\partial_RS|\tilde\psi_n\rangle-\frac{dE_{\rm ion}}{dR}. \tag{6}$$

The last term is needed because $E_{\rm ion}$ depends on $R$ but does not enter $\tilde H$.

The total derivative $\tilde H'$ also contains $T^\dagger v_{\rm int}'T$. To see what it yields, differentiate $\tilde H\tilde\psi_n=\varepsilon_nS\tilde\psi_n$ and project on $\langle\tilde\psi_n|$. The terms with $\tilde\psi_n'$ combine to $\langle\tilde\psi_n|\tilde H-\varepsilon_nS|\tilde\psi_n'\rangle=0$, leaving

$$\varepsilon_n'=\langle\tilde\psi_n|\tilde H'-\varepsilon_n\partial_RS|\tilde\psi_n\rangle .$$

Using $\tilde H'$ in (6) thus gives minus the derivative of $\sum_nf_n\varepsilon_n+E_{\rm ion}$, which is not the total energy. The outcome is

$$F_{\rm tot}=F-\int n\,v_{\rm int}'\,d\mathbf r. \tag{7}$$

The two terms of (6) belong together for another reason. A constant $c$ added to $v_{\rm ext}$ changes $\tilde H$ to $\tilde H+cS$ and $\varepsilon_n$ to $\varepsilon_n+c$. The first term of $F$ changes by $-c\sum_nf_nO_{nn}$ and the second by $+c\sum_nf_nO_{nn}$. Each depends on the zero of energy, but their sum does not.

## (d) Mixed orbitals

**Show how (5) behaves when orbitals of equal occupation are mixed. What happens when occupations differ?**

Let all occupations equal $f$, and let $\tilde\psi_n=\sum_k\tilde\psi_k^{\rm c}U_{kn}$ with canonical $\tilde\psi_k^{\rm c}$ and unitary $U$. The density is unchanged, hence so is $\tilde H$. With $\varepsilon$ the diagonal matrix of eigenvalues,

$$H=U^\dagger\varepsilon U,\qquad O=U^\dagger O^{\rm c}U .$$

The overlap term is a trace:

$$f\sum_{mn}H_{mn}O_{nm}=f\,{\rm Tr}(U^\dagger\varepsilon UU^\dagger O^{\rm c}U)=f\,{\rm Tr}(\varepsilon O^{\rm c}).$$

The first term of (5) is also a trace, so $F$ is unchanged. The index order matters: $H_{mn}$ multiplies $O_{nm}$, not $O_{mn}$. For complex orbitals the two sums generally differ.

For unequal occupations, rotate a pair of orbitals by a real angle:

$$\tilde\psi_2(\theta)=\cos\theta\,\tilde\psi_2+\sin\theta\,\tilde\psi_3,\qquad
\tilde\psi_3(\theta)=-\sin\theta\,\tilde\psi_2+\cos\theta\,\tilde\psi_3 .$$

Then $d\tilde\psi_2/d\theta=\tilde\psi_3$ and $d\tilde\psi_3/d\theta=-\tilde\psi_2$, all taken at angle $\theta$. The energy changes as

$$\frac{dE}{d\theta}=2f_2\,{\rm Re}H_{23}-2f_3\,{\rm Re}H_{32}=2(f_2-f_3)\,{\rm Re}H_{23}, \tag{8}$$

since ${\rm Re}H_{32}={\rm Re}H_{23}$. A nonzero coupling here means that the energy is not stationary, in agreement with (3).

## (e) Orbitals that are not converged

**For orthonormal orbitals away from the minimum, find a path in $R$ along which a formula like (5) is minus the energy derivative. How large is its error as an estimate of the true force?**

When $S$ changes by $dR\,\partial_RS$, the overlap matrix of the old orbitals becomes $1+dR\,O$. Restore orthonormality with its inverse square root, $1-\tfrac12dR\,O$ to first order:

$$\tilde\psi_n'=-\tfrac12\sum_m\tilde\psi_mO_{mn}.$$

The change of the orbitals then contributes

$$2\,{\rm Re}\sum_nf_n\langle\tilde\psi_n|\tilde H|\tilde\psi_n'\rangle=-{\rm Re}\sum_{mn}f_nH_{nm}O_{mn}$$

to $dE/dR$. Since $H$ and $O$ are Hermitian, the complex conjugate of $\sum f_nH_{nm}O_{mn}$ is $\sum f_nH_{mn}O_{nm}$, or $\sum f_mH_{nm}O_{mn}$ after exchange of labels. The real part is half the sum of the two, so along this path

$$-\frac{dE}{dR}=-\partial_RE+\sum_{mn}\tfrac12(f_m+f_n)H_{mn}O_{nm}. \tag{9}$$

At the minimum, (3) makes this equal to (5).

Expression (9) is an energy derivative on a path of unconverged orbitals, not yet the ground-state force. The energy is stationary under allowed variations, so its error is of second order in the orbital error. The right side of (9) is not itself stationary, so its error is in general of first order. Forces therefore need tighter convergence of the orbitals than the energy does.

## (f) The complete-basis limit

**What becomes of (6) when the smooth basis is complete and $T$ is invertible?**

At fixed $v_{\rm int}$ and $\varepsilon_n$,

$$\partial_R\big[T^\dagger(h-\varepsilon_n)T\big]=(\partial_RT^\dagger)(h-\varepsilon_n)T+T^\dagger(\partial_Rv_{\rm ext})T+T^\dagger(h-\varepsilon_n)\partial_RT .$$

In a complete basis the eigenvalue equation is $T^\dagger(h-\varepsilon_n)T\tilde\psi_n=0$ without any projection. As $T^\dagger$ is invertible, $(h-\varepsilon_n)T\tilde\psi_n=0$. The first and third terms then have zero expectation value, and

$$F=-\int n\,\partial_Rv_{\rm ext}\,d\mathbf r-\frac{dE_{\rm ion}}{dR}. \tag{10}$$

This is the ordinary Hellmann-Feynman force. The term $-\varepsilon_n\partial_RS$ is what allows the motion of $T$ to cancel. The step relies on $S=T^\dagger T$ and $\tilde H=T^\dagger hT$ holding exactly. The on-site forms used in PAW codes equal these only for a complete set of partial waves. With a few partial waves per atom, (4) is still minus the derivative of the on-site energy, but it need not reduce to (10), even in a complete smooth basis.

In a truncated basis, $(h-\varepsilon_n)T\tilde\psi_n$ is orthogonal only to functions $T\chi$ with $\chi$ in the basis. The function $(\partial_RT)\tilde\psi_n$ need not have that form, so the cancellation is incomplete. Formula (6) remains minus the derivative of the energy computed in that basis; (10) in general does not.

## (g) Thermal occupations

**If the occupations follow a Fermi distribution at fixed electron number, which energy does (6) differentiate?**

Write $f_n=2g_n$, let $\tau$ be the temperature times Boltzmann's constant, and define

$$A=E+2\tau\sum_n\big[g_n\ln g_n+(1-g_n)\ln(1-g_n)\big].$$

At fixed canonical orbitals $\partial E/\partial f_n=\varepsilon_n$, because $v_{\rm int}$ is the derivative of $E_{\rm int}$. Since $dg_n=df_n/2$,

$$\frac{\partial A}{\partial f_n}=\varepsilon_n+\tau\ln\frac{g_n}{1-g_n}=\mu,$$

where the last step inserts $g_n=1/[e^{(\varepsilon_n-\mu)/\tau}+1]$. The changing occupations contribute $\mu\sum_nf_n'=0$ to $A'$. Hence (6) is $-dA/dR$. The energy $E$ alone would keep the contribution $\sum_n\varepsilon_nf_n'$, which in general does not vanish.

## (h) A numerical case

**Two different Gaussian wells hold six electrons in a periodic one-dimensional cell of 8 Å. Find the force on well B, and examine what each part of the formula does.**

The wells A and B have depths 100 and 80 eV and Gaussian width 0.4 Å, and sit at $-0.8$ and $+0.8$ Å. The width is the $w$ in $\exp[-x^2/2w^2]$. Each well has one even and one odd partial wave, its two lowest states. Their smooth counterparts are three-term polynomials inside $r_c=0.75$ Å, matched in value and two derivatives. The projectors are the smooth waves times $\cos^4(\pi x/2r_c)$, combined to be dual to them. Electrons repel through the mean field of the pair interaction $u(x)=(2\ \text{eV})\exp[-x^2/2s^2]$, $s=0.8$ Å. Exchange and correlation are left out, and the model represents no real molecule. The smooth basis has 17 plane waves, and three orbitals have $f_n=2$.

The ions, with charges 4 and 2, repel through the same $u$. At distance $d=1.6$ Å their force on B is

$$\frac{8d}{s^2}u(d)=\frac{8\times1.6}{0.64}\times2e^{-2}=5.413\ \text{eV/Å}.$$

The eigenvalues are $-63.414$, $-48.372$ and $-17.528$ eV, and the corresponding $O_{nn}$ are $-0.00407$, $0.00391$ and $0.04327$ Å$^{-1}$. The overlap term is

$$2\big[(-63.414)(-0.00407)+(-48.372)(0.00391)+(-17.528)(0.04327)\big]=-1.38\ \text{eV/Å}.$$

With the Hamiltonian term, (6) gives

$$F=-21.903-1.378+5.413=-17.868\ \text{eV/Å},$$

or $-0.34748$ hartree/bohr. The negative sign means that B is pulled towards A. Finite differences of the self-consistent energy also give $-17.868$ eV/Å. Without the overlap term the result would be $-16.490$ eV/Å. The split depends on the projectors. With $\cos^2$ or $\cos^6$ in place of $\cos^4$, the overlap term is $-0.78$ or $-1.67$ eV/Å, while the force is $-17.875$ or $-17.868$ eV/Å.

**Mixing.** Take $U_{kn}=e^{2\pi ikn/3}/\sqrt3$ with $k,n=0,1,2$. Every $|U_{kn}|^2$ is $1/3$, so each mixed orbital has the mean energy $H_{nn}=-43.105$ eV, while $|H_{12}|=13.505$ eV. The full matrix reproduces $-17.868$ eV/Å. Diagonal multipliers alone give the overlap term

$$2(-43.105)(-0.00407+0.00391+0.04327)=-3.72\ \text{eV/Å}$$

and a force of $-20.206$ eV/Å, an error of 13% relative to the correct magnitude. The transposed index order gives $-20.296$ eV/Å.

**Total derivative.** The response integral in (7) is $-6.012$ eV/Å, so $F_{\rm tot}=-17.868+6.012=-11.857$ eV/Å from the unrounded values. This agrees with minus the numerical derivative of $\sum_nf_n\varepsilon_n$ plus the ion force, and is far from the true force.

**Unequal occupations and unconverged orbitals.** With occupations 2, 2, 1 the force is $-10.106$ eV/Å, again equal to minus the finite-difference derivative of the energy. After rotating the last two orbitals by 0.3 rad, (8) and the numerical energy slope agree. Their common value depends slightly on the arbitrary relative phase of the two orbitals, because that phase changes the density of the rotated pair. The phases used here give 17.336 eV/rad, while real orbitals give 17.46 or 17.25 eV/rad according to their relative sign. A large random disturbance of the orbitals changes (9) to $-1.109$ eV/Å. This matches $-dE/dR$ along the path of part (e), although it is a poor estimate of the ground-state force. For small disturbances of the equally occupied orbitals, halving the disturbance divides the force error by 2.000 and the energy error by 4.002, as first and second order require.

**Basis.** In 17 plane waves, (10) gives $-16.847$ eV/Å, which misses $-dE/dR$ of the computed energy, $-17.868$ eV/Å, by 1.02 eV/Å. In the complete basis of the 121-point grid, (6) and a calculation without $T$ both give $-17.548$ eV/Å. The plane-wave force thus still has a basis error of 0.32 eV/Å, or 1.8% of the complete-basis magnitude. Agreement with finite differences shows that a force belongs to its energy, not that the basis is converged.

**Temperature.** At $\tau=3$ eV, formula (6) gives $-14.630$ eV/Å, equal to $-dA/dR$, whereas $-dE/dR$ is $-20.724$ eV/Å. The numerical check accompanying this problem tests these agreements.

## Computed results

```
cell length: 8.0 angstrom
well depths A, B: 100, 80 eV
Gaussian width of wells: 0.4 angstrom
positions A, B: -0.8, 0.8 angstrom
augmentation radius: 0.75 angstrom
repulsion strength: 2.0 eV
repulsion range: 0.8 angstrom
ion charges A, B: 4, 2 (dimensionless)
grid points, plane waves: 121, 17
total energy, plane waves: -275.3699 eV
total energy, complete grid basis: -275.6349 eV
eigenvalue 1: -63.4139 eV
eigenvalue 2: -48.3721 eV
eigenvalue 3: -17.5280 eV
eigenvalue 4: -4.7113 eV
<dS/dR> orbital 1: -0.00407 1/angstrom
<dS/dR> orbital 2: 0.00391 1/angstrom
<dS/dR> orbital 3: 0.04327 1/angstrom
Hamiltonian term of force: -21.90347 eV/angstrom
overlap term of force: -1.37828 eV/angstrom
ion-ion term of force: 5.41341 eV/angstrom
force on B, canonical: -17.86834 eV/angstrom
force on B, canonical: -0.3474838 hartree/bohr
force on B, energy difference: -17.86834 eV/angstrom
force without overlap term: -16.49005 eV/angstrom
bare force, plane waves: -16.84700 eV/angstrom
mixed orbitals: diagonal <H>: -43.1046 eV
mixed orbitals: |H_12|: 13.5054 eV
mixed, full multiplier matrix: -17.86834 eV/angstrom
mixed, diagonal multipliers only: -20.20581 eV/angstrom
mixed, transposed indices: -20.29610 eV/angstrom
force from total dH/dR: -11.85684 eV/angstrom
mean-field response term: -6.01150 eV/angstrom
occupations 2,2,1: force: -10.10566 eV/angstrom
occupations 2,2,1: difference: -10.10566 eV/angstrom
rotation angle: 0.3 rad
rotation slope, formula: 17.33618 eV/rad
rotation slope, difference: 17.33618 eV/rad
unconverged: matrix force: -1.10920 eV/angstrom
unconverged: path difference: -1.10920 eV/angstrom
halved orbital error: force ratio: 2.000 (dimensionless)
halved orbital error: energy ratio: 4.002 (dimensionless)
complete basis: PAW force: -17.54758 eV/angstrom
complete basis: force without T: -17.54758 eV/angstrom
thermal energy kT: 3.0 eV
thermal: matrix force: -14.63043 eV/angstrom
thermal: free-energy difference: -14.63043 eV/angstrom
thermal: energy difference: -20.72354 eV/angstrom
```
